# Why electronic stopping drives a heavy ion's projected-range ratio towards unity: test program

```python
"""Projected range / path length of a heavy ion.
Result under test: with constant nuclear stopping Sn and deflection-free
electronic stopping Se = k*sqrt(E), the ratio L = Rp/R rises from 1/(1+a)
to 1, where a = mu/3, mu = M2/M1 (target mass / ion mass, small).
y = Se/Sn at energy E.  R = mean path length, Rp = mean projected range.
g = Sn*R/E = nuclear share of stopping averaged over energies below E.
q = T/E = fraction of the ion energy lost in one collision.
gamma = 4*mu/(1+mu)^2 = largest q;  q = gamma*u^2 with 0 < u < 1.
In the dimensionless tests Sn = k = 1, so that y = sqrt(E).
"""
import numpy as np
import mpmath as mp
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import digamma


def max_transfer(mu):
    return 4 * mu / (1 + mu) ** 2


def deflection_per_loss(mu, q):
    """(1 - cos(phi))/q from momentum and energy conservation, stable form."""
    r = np.sqrt(1 - q)
    return ((1 + mu) / 2 - 1 / (1 + r)) / r


def path_reduced(y):
    return 2 * (y - np.log1p(y))


def nuclear_share(y):
    return path_reduced(y) / y**2


def ratio_formula(a, y):
    """Closed form of Rp/R."""
    p = 1 + 2 * a
    integral = mp.mpf(y) ** (p + 1) / (p + 1) * mp.hyp2f1(p, p + 1, p + 2, -y)
    return float(2 * integral * (mp.mpf(y) / (1 + y)) ** (-2 * a)
                 / (2 * (mp.mpf(y) - mp.log(1 + mp.mpf(y)))))


# --- Direct integration of the slowing-down and direction equations ---
def ratio_by_integration(a, y0):
    def rhs(log_e, state):
        energy = np.exp(log_e)
        stopping = 1 + np.sqrt(energy)
        cosine = state[0]
        return [a * cosine / stopping, -energy / stopping,
                -cosine * energy / stopping]
    sol = solve_ivp(rhs, [2 * np.log(y0), np.log(1e-9)], [1.0, 0.0, 0.0],
                    rtol=1e-9, atol=1e-12)
    return sol.y[2, -1] / sol.y[1, -1]


for a_test in (0.06, 0.3):
    for y_test in (0.2, 4.0, 30.0):
        assert abs(ratio_by_integration(a_test, y_test)
                   - ratio_formula(a_test, y_test)) < 1e-6

# g is the energy average of the nuclear share of stopping
for y_test in (0.5, 5.0):
    average = quad(lambda e: 1 / (1 + np.sqrt(e)), 0, y_test**2)[0] / y_test**2
    assert abs(average - nuclear_share(y_test)) < 1e-7

# Steady rise, below the moving value 1/(1+a*g); differential relation for L
a_test = 0.2
y_grid = np.geomspace(0.01, 1000, 60)
L_grid = np.array([ratio_formula(a_test, y) for y in y_grid])
assert np.all(np.diff(L_grid) > 0)
assert np.all(L_grid < 1 / (1 + a_test * nuclear_share(y_grid)))
for y in (0.5, 5.0, 50.0):
    d = 1e-3 * y
    dL = ratio_formula(a_test, y + d) - ratio_formula(a_test, y - d)
    dR = path_reduced(y + d) - path_reduced(y - d)
    right = 1 - (1 + a_test * nuclear_share(y)) * ratio_formula(a_test, y)
    assert abs(path_reduced(y) * dL / dR - right) < 1e-5

# Low-energy slope and high-energy law
slope = (ratio_formula(a_test, 1e-3) - 1 / (1 + a_test)) / 1e-3
slope_law = 4 * a_test / (3 * (1 + a_test) * (3 + 2 * a_test))
assert abs(slope / slope_law - 1) < 0.01


def deficit_high_energy(a, y):
    harmonic = digamma(1 + 2 * a) + np.euler_gamma
    return (2 * a * np.log(y) - (1 + 2 * a) * harmonic) / y


y_high = 1e4
deficit_exact = 1 - ratio_formula(a_test, y_high)
assert abs(deficit_high_energy(a_test, y_high) / deficit_exact - 1) < 5e-3


# --- Full transport equation: finite losses and exact angles ---
def transport_ratio(mu, y_values, order=50):
    """Collocation for range = E*F(y); returns mean Rp / mean R."""
    y_values = np.atleast_1d(y_values)
    top = 1.02 * y_values.max()
    node, weight = np.polynomial.legendre.leggauss(40)
    u, weight = (node + 1) / 2, weight / 2
    q = max_transfer(mu) * u**2
    y = top * (1 - np.cos(np.pi * (np.arange(order + 1) + 0.5)
                          / (order + 1))) / 2
    value = cheb.chebvander(2 * y / top - 1, order)
    slopes = np.array([cheb.chebval(2 * y / top - 1, cheb.chebder(row))
                       for row in np.eye(order + 1)]).T * 2 / top
    after = cheb.chebvander(2 * y[:, None] * np.sqrt(1 - q) / top - 1, order)
    ranges = []
    for cosine in (1 - q * deflection_per_loss(mu, q), np.ones_like(q)):
        kernel = (value[:, None, :]
                  - (cosine * (1 - q))[None, :, None] * after)
        collisions = np.einsum('k,ikj->ij', weight / q, kernel)
        electrons = y[:, None] * (value + y[:, None] / 2 * slopes)
        coef = np.linalg.solve(collisions + electrons, np.ones(order + 1))
        ranges.append(cheb.chebval(2 * y_values / top - 1, coef))
    return ranges[0] / ranges[1]


# --- Monte Carlo with random azimuths, to check the transport equation ---
def monte_carlo_ratio(mu, y0, ions=20000, soft=0.05, fineness=0.02):
    rng = np.random.default_rng(7)
    gamma = max_transfer(mu)

    def turn(c, cos_phi):
        side = np.sqrt(np.maximum(1 - c**2, 0)
                       * np.maximum(1 - cos_phi**2, 0))
        return c * cos_phi + side * np.cos(2 * np.pi * rng.random(c.size))

    energy, c = np.full(ions, y0**2), np.ones(ions)
    path = depth = 0.0
    while energy.size:
        limit = fineness * energy / (1 + np.sqrt(energy))
        flight = rng.exponential(size=energy.size) * gamma * energy
        flight /= 1 / soft - 1
        hit, step = flight < limit, np.minimum(flight, limit)
        path += step.sum()
        depth += (step * c).sum()
        c = turn(c, 1 - mu * soft * step / (2 * energy))
        energy = energy - (soft + np.sqrt(energy)) * step
        u = soft / (1 - rng.random(energy.size) * (1 - soft))
        q = np.where(hit, gamma * u**2, 0.0)
        c = turn(c, 1 - q * deflection_per_loss(mu, q))
        energy = energy * (1 - q)
        keep = energy > 1e-4 * y0**2
        energy, c = energy[keep], c[keep]
    return depth / path


mc_mu, mc_y = 0.5, 3.0
mc_ratio = monte_carlo_ratio(mc_mu, mc_y)
mc_transport = transport_ratio(mc_mu, mc_y)[0]
assert abs(mc_ratio - mc_transport) < 0.005

# Heavy-ion limit: error of the formula's deficit vanishes with mu
limit_mu = (0.05, 0.0125)
limit_error = []
for mu_test in limit_mu:
    full = 1 - transport_ratio(mu_test, 3.0)[0]
    limit_error.append(abs((1 - ratio_formula(mu_test / 3, 3.0)) / full - 1))
assert limit_error[1] < 0.02 and limit_error[1] < 0.5 * limit_error[0]

# --- Worked example: Gd ions in amorphous silicon ---
Z1, M1, Z2, M2 = 64, 157.25, 14, 28.086
density = 50.0            # atoms per nm^3, rough
reduced_stopping = 0.327  # constant Lindhard reduced nuclear stopping
mu = M2 / M1
a = mu / 3
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
bohr = const.value('Bohr radius') * 1e9                   # nm
v0 = const.alpha * const.c
energy_v0 = 0.5 * M1 * const.atomic_mass * v0**2 / const.e
z_sum = Z1 ** (2 / 3) + Z2 ** (2 / 3)
screening = 0.8853 * bohr / np.sqrt(z_sum)
stopping_unit = (4 * np.pi * screening * density * Z1 * Z2 * coulomb
                 * M1 / (M1 + M2))
Sn = reduced_stopping * stopping_unit
k = (8 * np.pi * coulomb * bohr * density * Z1 ** (7 / 6) * Z2
     / z_sum**1.5 / np.sqrt(energy_v0))
eps_per_eV = screening * M2 / (Z1 * Z2 * coulomb * (M1 + M2))
energies = np.array([1e5, 1e6, 1e7, 1e8])
y_ex = k * np.sqrt(energies) / Sn
R = Sn / k**2 * path_reduced(y_ex)
L = np.array([ratio_formula(a, y) for y in y_ex])
L_full = transport_ratio(mu, y_ex)
assert np.max(np.abs(L - L_full)) < 0.005


def thomas_fermi(x):
    lam = 1.309
    return lam * x ** (1 / 3) * (1 + (2 * lam * x ** (4 / 3)) ** (2 / 3)) ** -1.5


def constant_function(x):
    return np.full_like(x, reduced_stopping)


def slowing_down(scattering, k_electronic):
    """R and Rp (nm) for any scattering function.

    First-order expansion in the energy loss per collision; Rp keeps the
    correlation between deflection and energy loss.
    """
    node, weight = np.polynomial.legendre.leggauss(60)
    s = (node + 1) / 2
    u, weight = s**3, 1.5 * s**2 * weight
    q = max_transfer(mu) * u**2
    D = deflection_per_loss(mu, q)

    def rhs(log_e, state):
        E = np.exp(log_e)
        f = weight * scattering(eps_per_eV * E * u)
        Se = k_electronic * np.sqrt(E)
        turn_rate = stopping_unit * np.sum(D * f) / E
        forward_loss = stopping_unit * np.sum(f * (1 - q * D))
        return [E / (stopping_unit * np.sum(f) + Se),
                E * (1 - turn_rate * state[1]) / (forward_loss + Se)]
    sol = solve_ivp(rhs, [0.0, np.log(energies[-1])], [0.0, 0.0],
                    t_eval=np.log(energies), rtol=1e-8, atol=1e-10)
    return sol.y


R_const, Rp_const = slowing_down(constant_function, k)
assert np.max(np.abs(Rp_const / R_const - L)) < 0.005
assert np.max(np.abs(R_const / R - 1)) < 1e-3
R_nuc, Rp_nuc = slowing_down(constant_function, 0.0)
L_nuc = Rp_nuc / R_nuc
assert np.ptp(L_nuc) < 1e-4 and abs(L_nuc[0] - 1 / (1 + a)) < 0.005
R_tf, Rp_tf = slowing_down(thomas_fermi, k)
R_tf0, Rp_tf0 = slowing_down(thomas_fermi, 0.0)
L_tf, L_tf0 = Rp_tf / R_tf, Rp_tf0 / R_tf0
assert 1 - L_tf[-1] < 0.5 * (1 - L_tf0[-1])

print("Gd in amorphous Si: mu = %.4f, a = mu/3 = %.4f" % (mu, a))
print("atomic density (rough) = %.1f nm^-3" % density)
print("screening length = %.5f nm" % screening)
print("nuclear stopping Sn = %.1f eV/nm" % Sn)
print("electronic coefficient k = %.4f eV^(1/2)/nm" % k)
print("crossover energy (Se = Sn) = %.3f MeV" % ((Sn / k) ** 2 / 1e6))
print("nuclear-only ratio 1/(1+a) = %.4f" % (1 / (1 + a)))
for i, E in enumerate(energies):
    print("E = %.1f MeV: y0 = %.4f, mean nuclear share g = %.4f"
          % (E / 1e6, y_ex[i], nuclear_share(y_ex[i])))
    print("  R = %.1f nm, Rp = %.1f nm, R-Rp = %.1f nm"
          % (R[i], L[i] * R[i], (1 - L[i]) * R[i]))
    print("  Rp/R = %.4f, 1/(1+a*g) = %.4f, full transport = %.4f"
          % (L[i], 1 / (1 + a * nuclear_share(y_ex[i])), L_full[i]))
    print("  without Se: R = %.1f nm, Rp = %.1f nm"
          % (E / Sn, E / Sn / (1 + a)))
    print("  Thomas-Fermi: R = %.1f nm, Rp/R = %.4f; no Se: Rp/R = %.4f"
          % (R_tf[i], L_tf[i], L_tf0[i]))
w0 = y_ex[-1] / (1 + y_ex[-1])
print("100 MeV ion at crossover: mean cosine = %.4f" % (0.5 / w0) ** (2 * a))
print("100 MeV ion: path share below crossover = %.4f"
      % (path_reduced(1.0) / path_reduced(y_ex[-1])))
print("10 MeV, k changed by -20%% / +20%%: Rp/R = %.4f / %.4f"
      % (ratio_formula(a, 0.8 * y_ex[2]), ratio_formula(a, 1.2 * y_ex[2])))
electron_turn = const.m_e / (2 * M1 * const.atomic_mass) * y_ex[-1] / a
print("100 MeV, constant Sn: electron/nuclear deflection rate = %.1e" % electron_turn)
rest = M1 * const.atomic_mass * const.c**2 / const.e
print("100 MeV: kinetic/rest energy = %.1e" % (energies[-1] / rest))
print("100 MeV: v/v0 = %.2f, limit Z1^(2/3) = %.1f"
      % (np.sqrt(energies[-1] / energy_v0), Z1 ** (2 / 3)))
for y in (10.0, 100.0, 1000.0):
    print("model with a = %.4f, y0 = %.0f: 1-Rp/R = %.5f, law = %.5f"
          % (a, y, 1 - ratio_formula(a, y), deficit_high_energy(a, y)))
print("Monte Carlo check, mu = %.1f, y0 = %.1f: %.4f; transport: %.4f"
      % (mc_mu, mc_y, mc_ratio, mc_transport))
for m, err in zip(limit_mu, limit_error):
    print("mu = %.4f, y0 = 3: relative error of 1-Rp/R = %.4f" % (m, err))
print("all assertions hold")
```

Output:

```
Gd in amorphous Si: mu = 0.1786, a = mu/3 = 0.0595
atomic density (rough) = 50.0 nm^-3
screening length = 0.01003 nm
nuclear stopping Sn = 2256.3 eV/nm
electronic coefficient k = 0.8531 eV^(1/2)/nm
crossover energy (Se = Sn) = 6.994 MeV
nuclear-only ratio 1/(1+a) = 0.9438
E = 0.1 MeV: y0 = 0.1196, mean nuclear share g = 0.9268
  R = 41.1 nm, Rp = 38.9 nm, R-Rp = 2.2 nm
  Rp/R = 0.9465, 1/(1+a*g) = 0.9477, full transport = 0.9464
  without Se: R = 44.3 nm, Rp = 41.8 nm
  Thomas-Fermi: R = 46.6 nm, Rp/R = 0.9285; no Se: Rp/R = 0.9250
E = 1.0 MeV: y0 = 0.3781, mean nuclear share g = 0.8029
  R = 355.9 nm, Rp = 338.5 nm, R-Rp = 17.4 nm
  Rp/R = 0.9512, 1/(1+a*g) = 0.9544, full transport = 0.9512
  without Se: R = 443.2 nm, Rp = 418.3 nm
  Thomas-Fermi: R = 322.9 nm, Rp/R = 0.9436; no Se: Rp/R = 0.9378
E = 10.0 MeV: y0 = 1.1957, mean nuclear share g = 0.5724
  R = 2537.0 nm, Rp = 2437.4 nm, R-Rp = 99.6 nm
  Rp/R = 0.9607, 1/(1+a*g) = 0.9670, full transport = 0.9606
  without Se: R = 4432.1 nm, Rp = 4183.0 nm
  Thomas-Fermi: R = 3179.3 nm, Rp/R = 0.9699; no Se: Rp/R = 0.9534
E = 100.0 MeV: y0 = 3.7811, mean nuclear share g = 0.3101
  R = 13742.0 nm, Rp = 13380.2 nm, R-Rp = 361.8 nm
  Rp/R = 0.9737, 1/(1+a*g) = 0.9819, full transport = 0.9734
  without Se: R = 44320.6 nm, Rp = 41830.2 nm
  Thomas-Fermi: R = 18147.0 nm, Rp/R = 0.9896; no Se: Rp/R = 0.9573
100 MeV ion at crossover: mean cosine = 0.9469
100 MeV ion: path share below crossover = 0.1384
10 MeV, k changed by -20% / +20%: Rp/R = 0.9585 / 0.9627
100 MeV, constant Sn: electron/nuclear deflection rate = 1.1e-04
100 MeV: kinetic/rest energy = 6.8e-04
100 MeV: v/v0 = 5.06, limit Z1^(2/3) = 16.0
model with a = 0.0595, y0 = 10: 1-Rp/R = 0.01636, law = 0.00722
model with a = 0.0595, y0 = 100: 1-Rp/R = 0.00372, law = 0.00346
model with a = 0.0595, y0 = 1000: 1-Rp/R = 0.00063, law = 0.00062
Monte Carlo check, mu = 0.5, y0 = 3.0: 0.9223; transport: 0.9216
mu = 0.0500, y0 = 3: relative error of 1-Rp/R = 0.0025
mu = 0.0125, y0 = 3: relative error of 1-Rp/R = 0.0006
all assertions hold
```
